# Intersubband LO-phonon emission time in a GaAs quantum well versus width

## Problem

An electron sits at the bottom of the second subband of a GaAs quantum well of width $L$. It drops to the first subband by emitting one longitudinal optical (LO) phonon. How does the emission time $\tau$ depend on $L$? In particular:

1. At which subband spacing is $\tau$ shortest, how short is it, and is this a smooth minimum?
2. How much of the variation of $\tau$ comes from the in-plane momentum that the phonon must carry?
3. What happens in wells too wide for the resting electron to emit?

The model is an infinitely deep well with parabolic subbands of equal mass $m$. The phonons are those of bulk GaAs, with one frequency $\omega$ and unscreened polar coupling. The lattice is cold, so no phonons are present initially, and the final electron states are empty. The rate is taken from Fermi's golden rule. The inputs are chosen to represent GaAs: $m=0.067$ electron masses and $\hbar\omega=36$ meV. The high-frequency and static dielectric constants, about 11 and 13, are set to $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$ as model inputs. The coupling depends on the small difference of their inverses, so all rates are sensitive to this choice: raising $\varepsilon_s$ to 13.1, for example, shortens every time by about 8%.

## First estimate by scaling

**Threshold width.** The levels of the well are $E_n=n^2\pi^2\hbar^2/(2mL^2)$, so the spacing is

$$E_{21}=\frac{3\pi^2\hbar^2}{2mL^2}.$$

An electron at rest in the plane can emit if $E_{21}>\hbar\omega$, that is, if $L$ is below

$$L_c=\pi\hbar\sqrt{\frac{3}{2m\hbar\omega}}=21.6\ \text{nm}.$$

**Coupling strength.** Let a phonon of wave vector $\mathbf q$ couple to electrons at positions $\mathbf r_j$ through

$$H_{\rm int}=\sum_{\mathbf q}M_q\,(a_{\mathbf q}+a^\dagger_{-\mathbf q})\,n_{\mathbf q},\qquad n_{\mathbf q}=\sum_j e^{i\mathbf q\cdot\mathbf r_j},$$

with $M_q$ real. Its size follows from what the lattice does to two static electrons. Relabelling $\mathbf q\to-\mathbf q$ in the second term and using $n_{-\mathbf q}=n^*_{\mathbf q}$, each mode contributes

$$\hbar\omega\, a^\dagger a+M_q(a\,n+a^\dagger n^*)=\hbar\omega\Big(a^\dagger+\frac{M_q n}{\hbar\omega}\Big)\Big(a+\frac{M_q n^*}{\hbar\omega}\Big)-\frac{M_q^2|n|^2}{\hbar\omega}.$$

The first term on the right is an oscillator about a shifted origin, with an unchanged spectrum. The last term is an energy shift. For two electrons $|n_{\mathbf q}|^2=2+2\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$, so the lattice adds an interaction with Fourier component $-2M_q^2/\hbar\omega$. It must turn the Coulomb component $e^2/(\varepsilon_0\varepsilon_\infty Vq^2)$, screened by the bound electrons alone, into the static one with $\varepsilon_s$. Here $V$ is the crystal volume. Hence

$$M_q^2=\frac{e^2\hbar\omega\kappa}{2\varepsilon_0Vq^2},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}=0.0142.$$

**Scaling of the rate.** The golden rule gives (rate) $\sim\hbar^{-1}\times VM_q^2\times$ (final states per area and energy) $\times$ (range of $q_z$). The two-dimensional density of states is of order $m/\hbar^2$. Confinement makes $q_z$ range over about $1/L$, and $q$ itself is taken to be of order $1/L$. Then

$$\frac1\tau\sim\frac1\hbar\cdot\frac{e^2\hbar\omega\kappa}{\varepsilon_0}L^2\cdot\frac{m}{\hbar^2}\cdot\frac1L=\frac{e^2m\omega\kappa}{\varepsilon_0\hbar^2}\,L .$$

The polar coupling is conveniently measured by the dimensionless Fröhlich constant

$$\alpha=\frac{e^2\kappa}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}}=0.0716 .$$

Since $L_c\sim\sqrt{\hbar/m\omega}$, the estimate reads $1/\tau\sim\alpha\omega L/L_c$. This rewriting drops a pure number: by the definitions of $\alpha$ and $L_c$, $e^2m\omega\kappa L/(\varepsilon_0\hbar^2)=4\sqrt3\,\pi^2\,\alpha\omega L/L_c\approx68\,\alpha\omega L/L_c$. Scaling cannot fix such factors, so using the form $\alpha\omega L/L_c$ as the reference is a choice. With the unknown numerical coefficient set to one,

$$\tau_{\rm est}=\frac{1}{\alpha\omega}\frac{L_c}{L},\qquad \frac1{\alpha\omega}=\frac{1}{0.0716\times54.7\ \text{ps}^{-1}}\approx0.26\ \text{ps}.$$

The estimate predicts subpicosecond emission that is fastest in the widest well where it is allowed. It treats $q$ as a fixed multiple of $1/L$. The component $q_z$ is indeed typically a few times $1/L$, but the in-plane part is set by energy conservation and falls to zero at threshold, a variation the estimate cannot describe.

## Exact solution of the model

**Golden rule.** The electron states are $\varphi_n(z)e^{i\mathbf k\cdot\mathbf r}/\sqrt A$, with $A$ the area of the well. Starting from $\mathbf k=0$, the electron ends with an in-plane wave vector equal in size to that of the phonon, $Q$. With $F(q_z)=\int\varphi_1\varphi_2e^{iq_zz}dz$,

$$\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf Q,q_z}M_q^2|F(q_z)|^2\,\delta\Big(E_{21}-\hbar\omega-\frac{\hbar^2Q^2}{2m}\Big),\qquad q^2=Q^2+q_z^2 .$$

The sum becomes $V\int d^2Q/(2\pi)^2\int dq_z/2\pi$. Substituting $\epsilon=\hbar^2Q^2/2m$, so that $Q\,dQ=m\,d\epsilon/\hbar^2$, the in-plane integral of the delta function gives $m/(2\pi\hbar^2)$ and fixes

$$Q=\frac{\sqrt{2m(E_{21}-\hbar\omega)}}{\hbar}.$$

Therefore

$$\frac1\tau=\frac{2\pi}\hbar\,\frac{e^2\hbar\omega\kappa}{2\varepsilon_0}\,\frac{m}{2\pi\hbar^2}\,J=\frac{e^2m\omega\kappa}{2\varepsilon_0\hbar^2}\,J,\qquad J=\int\frac{dq_z}{2\pi}\frac{|F(q_z)|^2}{Q^2+q_z^2}.$$

**Overlap integral.** Put $x=z/L$ and $s=QL$. The envelopes $\sqrt{2/L}\,\sin n\pi x$ give $\varphi_1\varphi_2=\rho(x)/L$ with

$$\rho(x)=2\sin\pi x\,\sin2\pi x=\cos\pi x-\cos3\pi x .$$

The Fourier integral $\int\frac{dq_z}{2\pi}\frac{e^{iq_z(z-z')}}{Q^2+q_z^2}=\frac{e^{-Q|z-z'|}}{2Q}$ turns $J$ into

$$J=\frac L2\,b(s),\qquad b(s)=\frac1s\int_0^1\!\!\int_0^1\rho(x)\rho(x')e^{-s|x-x'|}dx\,dx' .$$

Define $u(x)=\frac1{2s}\int_0^1e^{-s|x-x'|}\rho(x')dx'$, so that $b=2\int_0^1\rho u\,dx$. Differentiating twice, with the kink of the exponential producing a delta function, gives $u''=s^2u-\rho$. At $x=0$ every source point lies to the right, so $u\propto e^{sx}$ there and $u'(0)=su(0)$. Likewise $u'(1)=-su(1)$.

Because $\rho(1-x)=-\rho(x)$, $u$ has the same antisymmetry, and the solution has the form

$$u=\frac{\cos\pi x}{s^2+\pi^2}-\frac{\cos3\pi x}{s^2+9\pi^2}+A_0\big[e^{-sx}-e^{-s(1-x)}\big].$$

Let

$$D=\frac1{s^2+\pi^2}-\frac1{s^2+9\pi^2}=\frac{8\pi^2}{(s^2+\pi^2)(s^2+9\pi^2)} .$$

The condition at $x=0$ is $-sA_0(1+e^{-s})=s\,[D+A_0(1-e^{-s})]$. The terms in $e^{-s}$ cancel and leave $A_0=-D/2$. Antisymmetry then satisfies the condition at $x=1$.

Two integrals remain. The cosines are orthogonal with $\int_0^1\cos^2n\pi x\,dx=\frac12$. For odd $n$,

$$\int_0^1\cos(n\pi x)e^{-sx}dx=\mathrm{Re}\,\frac{1+e^{-s}}{s-in\pi}=\frac{s(1+e^{-s})}{s^2+n^2\pi^2},$$

so $\int_0^1\rho\,e^{-sx}dx=s(1+e^{-s})D$. By antisymmetry the bracket in $u$ contributes twice this, multiplied by $A_0$. Collecting terms in $b=2\int\rho u\,dx$,

$$b(s)=\frac1{s^2+\pi^2}+\frac1{s^2+9\pi^2}-2s(1+e^{-s})D^2 .$$

The emission rate is

$$\boxed{\frac1\tau=R\,L\,b(QL),\qquad R=\frac{e^2m\omega\kappa}{4\varepsilon_0\hbar^2}}\qquad(L<L_c),$$

with $R=3.09$ ps$^{-1}$nm$^{-1}$.

**Effect of momentum transfer.** In $J$ the integrand decreases with $Q$ at every $q_z$ where $F\neq0$. At fixed width, a larger momentum transfer therefore always lengthens $\tau$: the phonon has a shorter wavelength, and the squared polar coupling $M_q^2$ falls as $1/q^2$.

At $Q=0$ the integral stays finite, because orthogonality of the two envelopes makes $F(0)=0$ and $|F|^2\propto q_z^2$ at small $q_z$. There $b(0)=\frac1{\pi^2}+\frac1{9\pi^2}=\frac{10}{9\pi^2}=0.113$. To first order in $s$, the last term of $b$ is $-4sD(0)^2$ with $D(0)=8/(9\pi^2)$, so

$$\frac{b(0)}{b(s)}\simeq1+\frac{256}{81\pi^4}\,\frac{9\pi^2}{10}\,s=1+\frac{128}{45\pi^2}\,s=1+0.288\,s .$$

**Effect of width.** Inserting $E_{21}$ into $Q$, and using $2m\omega/\hbar=3\pi^2/L_c^2$,

$$s^2=3\pi^2-\frac{2m\omega L^2}{\hbar}=3\pi^2\Big(1-\frac{L^2}{L_c^2}\Big).$$

As $L$ grows towards $L_c$, $s$ falls and $b(s)$ rises. The explicit factor $L$ rises too, so $\tau$ falls all the way to the threshold. Beyond it, the delta function has no solution and the resting electron cannot emit at all.

The shortest time is thus a one-sided limit at $E_{21}=\hbar\omega=36$ meV, not the bottom of a smooth valley. To evaluate it, use the definition of $\alpha$ in the form $e^2\kappa/(4\pi\varepsilon_0)=\alpha\hbar\sqrt{2\hbar\omega/m}$:

$$R=\frac{\pi m\omega}{\hbar^2}\,\alpha\hbar\sqrt{\frac{2\hbar\omega}{m}}=\pi\alpha\omega\sqrt{\frac{2m\omega}\hbar}=\frac{\sqrt3\,\pi^2\alpha\omega}{L_c}.$$

Multiplying by $L_cb(0)$,

$$\frac1{\tau_{\min}}=\sqrt3\,\pi^2\cdot\frac{10}{9\pi^2}\,\alpha\omega=\frac{10}{3\sqrt3}\,\alpha\omega,\qquad\tau_{\min}\approx0.13\ \text{ps}=130\ \text{fs}.$$

**Shape of the edge.** Let $\eta=(E_{21}-\hbar\omega)/\hbar\omega$. Since $L_c^2/L^2=1+\eta$, $s\simeq\sqrt3\,\pi\sqrt\eta$ for small $\eta$, and

$$\frac{\tau}{\tau_{\min}}\simeq1+\frac{128\sqrt3}{45\pi}\sqrt\eta .$$

The factor $L_c/L$ adds only a term of order $\eta$. The time therefore leaves its minimum with a vertical slope, and the momentum transfer is the cause. In a 21 nm well the spacing is 38.2 meV, 6% above the phonon energy, yet $\tau$ is already 0.20 ps, 47% above the minimum. The leading term alone gives 39%.

**A 15 nm well in numbers.** The spacing is $36\times(21.626/15)^2=74.8$ meV. Then $s=\sqrt3\,\pi\sqrt{1-(15/21.626)^2}=3.92$, $Q=3.92/15=0.261$ nm$^{-1}$ and $b=0.0420$. The time is

$$\tau=\frac1{3.094\times15\times0.0420}\ \text{ps}=0.51\ \text{ps}.$$

A direct sum over final in-plane states, with the delta function replaced by a Gaussian of standard deviation 0.4 meV, agrees with the formula to within 0.2% at 15 and 20 nm.

**Wells wider than $L_c$.** An electron with in-plane wave vector $k_i$ can still emit if its kinetic energy makes up the deficit $\hbar\omega-E_{21}$. Energy conservation fixes the final magnitude through $\hbar^2k_f^2/2m=\hbar^2k_i^2/2m+E_{21}-\hbar\omega$, but leaves the angle $\theta$ between the two wave vectors free. The density of states is the same as before, so $b$ is replaced by its angular average:

$$\frac1\tau=RL\,\big\langle b(QL)\big\rangle_\theta,\qquad Q^2=k_i^2+k_f^2-2k_ik_f\cos\theta .$$

At 25 nm the spacing is 26.9 meV and emission needs 9.1 meV of kinetic energy. Just above this threshold $k_f\to0$ and $Q=k_i$ at every angle, with

$$k_iL=\sqrt3\,\pi\sqrt{L^2/L_c^2-1}\approx3.2 .$$

The tabulated values $b(3.02)=0.0515$ and $b(3.66)=0.0445$ bracket the required one, so emission sets in abruptly with a time between 0.25 and 0.29 ps. At 20 meV of kinetic energy, $Q$ ranges from 0.05 to 0.33 nm$^{-1}$ and the time is 0.35 ps, which the direct sum confirms.

## Comparison

In the variables of the estimate, the exact result is

$$\frac1\tau=C(s)\,\alpha\omega\frac{L}{L_c},\qquad C(s)=\sqrt3\,\pi^2b(s).$$

Scaling found everything except $C$, which it set to one. That $C$ comes out near one depends on having chosen the form $\alpha\omega L/L_c$. Measured against $e^2m\omega\kappa L/(\varepsilon_0\hbar^2)=4RL$, the coefficient would be $b(s)/4$, below 0.03.

| $L$ (nm) | $\tau_{\rm est}$ (ps) | $\tau$ (ps) |
|---|---|---|
| 10 | 0.55 | 0.93 |
| 15 | 0.37 | 0.51 |
| 18 | 0.31 | 0.35 |
| 20 | 0.28 | 0.25 |
| $L_c$ | 0.26 | 0.13 |

At the edge $C=10/(3\sqrt3)\approx1.9$, so the estimate is too long by that factor. In the narrow-well limit $s\to\sqrt3\,\pi$ and $D\to1/(6\pi^2)$, which gives

$$C\to\frac1{\sqrt3}-\frac{1+e^{-\sqrt3\pi}}{6\pi},$$

roughly one half. There the law $\tau\propto1/L$ is correct, but the estimated time is too short by about a factor of two. The near agreement between 18 and 20 nm marks the place where $C$ passes through one; the estimate is not better founded there.

The comparison also answers the second question. The lengthening factorizes as

$$\frac{\tau}{\tau_{\min}}=\frac{L_c}{L}\cdot\frac{b(0)}{b(s)} .$$

Between $L_c$ and 10 nm the time grows by a factor $2.163\times3.245\approx7.0$. The first factor is the direct effect of width, which the estimate contains. The second, larger one is the effect of momentum transfer, which it misses.

**Limits of the result.** The sharp edge belongs to the golden rule. A lifetime of 0.13 ps implies a level width of order $\hbar/\tau_{\min}=36\ \text{meV}/(54.7\times0.133)\approx5$ meV, more than the 2.2 meV that separates the 21 nm well from threshold. Within a few meV of 36 meV the golden rule is therefore unreliable. The cusp and the cutoff should not be taken literally there, and the value 0.13 ps is not actually reached. If the upper level and the one-phonon continuum of the lower subband are diagonalized together, with no other channel or broadening, the time to decay to $1/e$ is 0.36 ps at 18 nm, 0.28 ps at 20 nm and 0.35 ps at 21 nm. At $L_c$ a bound electron-phonon state forms just below the continuum edge, and about half of the population is still in the upper level after 3 ps. The one-sided minimum is thus a feature of the golden rule, and the same caution applies to the abrupt onset in wide wells.

The infinite barrier is a weak point at every width. If a real barrier of height $V_b$ lies well above the levels, the envelopes reach a distance of about $\hbar/\sqrt{2mV_b}$ into it on each side. This is 1.5 nm for $V_b=250$ meV and the same mass $m$. The well then acts as if it were about 3 nm wider, so the threshold width drops from 21.6 nm to between 18 and 19 nm. In narrow wells the error in the levels is larger still: at 10 nm the model puts the second level $\frac43\times168\approx224$ meV above the well bottom, close to the top of such a barrier, while the finite well puts it near 126 meV, and nonparabolic bands matter as well. The error in $\tau$ runs the other way and grows towards the shifted threshold: with this barrier the time is 0.65 ps instead of 0.93 ps at 10 nm, and 0.19 ps instead of 0.35 ps at 18 nm. Confined and interface phonons, as well as screening by other electrons, would change the coupling. At finite temperature with mean phonon number $N$, stimulated emission multiplies the emission rate by $N+1$. The full set of computed values is in the numerical output below.

## Table of computed values

```
effective mass: 0.067 electron masses
LO phonon energy: 36.0 meV
eps_inf, eps_s: 10.9, 12.9 (dimensionless)
kappa: 0.014224 (dimensionless)
LO angular frequency: 54.694 rad/ps
Froehlich alpha: 0.07157 (dimensionless)
rate prefactor R: 3.0944 1/(ps nm)
threshold width L_c: 21.626 nm
b(0): 0.11258 (dimensionless)
shortest time: 0.1327 ps = 132.7 fs
initial slope of tau/tau(0) in s, formula: 0.2882
same slope from quadrature at s=0.05: 0.2898
Electron at the bottom of subband 2; last two columns are
the width factor L_c/L and the momentum factor b(0)/b(s)
L/nm   E21/meV  Q/(1/nm)  s=QL    b(s)     tau/ps  width  mom.
10.000  168.37   0.4825   4.825  0.03470   0.9314  2.163  3.245
12.000  116.92   0.3772   4.527  0.03690   0.7297  1.802  3.051
14.000   85.90   0.2962   4.147  0.04000   0.5771  1.545  2.815
15.000   74.83   0.2613   3.920  0.04202   0.5128  1.442  2.679
16.000   65.77   0.2288   3.661  0.04448   0.4541  1.352  2.531
18.000   51.97   0.1676   3.016  0.05150   0.3486  1.201  2.186
20.000   42.09   0.1035   2.070  0.06465   0.2499  1.081  1.741
21.000   38.18   0.0619   1.300  0.07871   0.1955  1.030  1.430
21.626   36.00   0.0000   0.000  0.11258   0.1327  1.000  1.000
direct golden-rule sum, L=15 nm: 0.5127 ps
direct golden-rule sum, L=20 nm: 0.2498 ps
wide well: width 25.0 nm
wide well: spacing 26.94 meV
wide well: kinetic energy needed for emission 9.06 meV
wide well: chosen kinetic energy 20.0 meV
wide well: Q from 0.0488 to 0.3262 1/nm
wide well: emission time, formula 0.3545 ps
wide well: emission time, direct sum 0.3545 ps
```
